# Frequency-Dependent U in Constrained RPA for a Three-Level Model

## Problem

A system has three orbital levels. Level \(v\) is full, level \(c\) is empty, and the target level \(t\) lies between them and holds one electron. The target electron is to be described by a model with an interaction \(U(\omega)\). The levels \(v\) and \(c\) do not appear in that model, so their screening must be contained in \(U(\omega)\).

The assumptions are these.

- The orbitals \(\phi_v,\phi_t,\phi_c\) are real and orthonormal. Their energies are fixed mean-field levels, with gap \(\Delta=\varepsilon_c-\varepsilon_v>0\).
- A mirror operation leaves the system unchanged. Under it \(\phi_t\) is odd, while \(\phi_v\) and \(\phi_c\) are even.
- Screening is treated in the random-phase approximation (RPA): electrons respond independently to the total Hartree potential.
- Both spins are treated alike. The occupations per spin are \(f_v=1\), \(f_t=\tfrac12\), \(f_c=0\).

Hartree atomic units are used. With \(\rho_{ij}=\phi_i\phi_j\) and the Coulomb repulsion \(v(\mathbf r,\mathbf r')\), write

\[
(ij|kl)=\iint \rho_{ij}(\mathbf r)\,v(\mathbf r,\mathbf r')\,\rho_{kl}(\mathbf r')\,d\mathbf r\,d\mathbf r' ,
\]

\[
U_b=(tt|tt),\qquad g=(tt|vc),\qquad K=(vc|vc).
\]

\(U_b\) is the bare repulsion in the target, \(g\) couples the target charge to the transition \(v\to c\), and \(K\) is the repulsion of the transition density with itself.

**Questions.** Find \(U(\omega)\) in constrained RPA, its static value, its pole and its high-frequency limit. Evaluate them for the following model.

The orbital \(t\) and an even orbital \(s\) share a centre, and an even orbital \(p\) lies on the surroundings. The levels are \(\varepsilon_t=0\), \(\varepsilon_s=0.15\), \(\varepsilon_p=-0.15\), and the hopping between \(s\) and \(p\) is \(h=-0.20\). With \(V_{ab}=(aa|bb)\), the repulsions are \(V_{tt}=0.80\), \(V_{ts}=0.60\), \(V_{tp}=0.20\), \(V_{ss}=0.50\), \(V_{sp}=0.20\), \(V_{pp}=0.40\). The product \(\phi_s\phi_p\) is neglected as a charge density. These are round model parameters and describe no particular material.

## First estimate by scaling

Put a small extra charge of \(Q\) electrons into the target. The electrons in \(v\) avoid it by mixing in some of \(\phi_c\), with a small real amplitude \(\eta\). Numerical factors are dropped in this section.

The mixing changes the density by about \(\eta\rho_{vc}\). Three energies are involved:

- promotion across the gap costs \(\eta^2\Delta\);
- the displaced charge repels itself, which costs \(\eta^2K\);
- the interaction with the extra charge is \(\eta gQ\), and it is lowered by a suitable sign of \(\eta\).

The minimum lies at \(|\eta|\sim |g|Q/(\Delta+K)\). The displaced charge acts back on the target with a potential of size \(|\eta g|\). Per unit of \(Q\), the repulsion is therefore reduced by

\[
U_b-U(0)\sim\frac{g^2}{\Delta+K}.
\]

The same energies set the frequency. An imaginary mixing amplitude changes no density to first order, because the orbitals are real, so it costs only the promotion energy, with stiffness \(\Delta\). A real amplitude has stiffness \(\Delta+K\). The free oscillation, \(K=0\), has both stiffnesses equal to \(\Delta\) and frequency \(\Delta\). For two conjugate variables the frequency is the geometric mean of the stiffnesses, so

\[
\omega_p\sim\sqrt{\Delta(\Delta+K)} .
\]

### Matrix elements of the example

The even levels are

\[
\phi_v=\cos\theta\,\phi_p+\sin\theta\,\phi_s,\qquad
\phi_c=-\sin\theta\,\phi_p+\cos\theta\,\phi_s .
\]

The Hamiltonian must not connect them:

\[
\sin\theta\cos\theta\,(\varepsilon_s-\varepsilon_p)+(\cos^2\theta-\sin^2\theta)\,h=0
\;\Rightarrow\;
\tan2\theta=\frac{-2h}{\varepsilon_s-\varepsilon_p}=\frac{0.40}{0.30}.
\]

Hence \(\sin2\theta=0.8\) and \(\cos2\theta=0.6\). The difference of the two diagonal energies is

\[
\Delta=\cos2\theta\,(\varepsilon_s-\varepsilon_p)-2h\sin2\theta=0.18+0.32=0.50 .
\]

The levels \(v,t,c\) lie at \(-0.25\), \(0\) and \(0.25\). Multiplying the two orbitals and dropping \(\phi_s\phi_p\) gives

\[
\rho_{vc}=\tfrac12\sin2\theta\,(\phi_s^2-\phi_p^2).
\]

The transition moves charge between the centre and the surroundings. Its Coulomb elements are

\[
g=\tfrac12\sin2\theta\,(V_{ts}-V_{tp})=0.4\times0.40=0.16,
\]

\[
K=\tfrac14\sin^22\theta\,(V_{ss}+V_{pp}-2V_{sp})=0.16\times0.50=0.08 .
\]

The sign of \(g\) depends on the arbitrary signs of the orbitals, but the results contain only \(g^2\). The estimates are

\[
U_b-U(0)\sim\frac{0.0256}{0.58}\approx0.044,\qquad
\omega_p\sim\sqrt{0.50\times0.58}\approx0.54 .
\]

## Exact solution within constrained RPA

### What is kept in the polarization

Constrained RPA removes the transitions that begin and end in the target space, since the model for the target will treat them itself. All others are kept, including those between the target and the screening levels. The retained polarization is

\[
P_r(\mathbf r,\mathbf r';\omega)=\sum_{i\ne j}
\frac{2(f_i-f_j)}{\omega+\varepsilon_i-\varepsilon_j}\,
\rho_{ij}(\mathbf r)\rho_{ij}(\mathbf r') .
\]

The factor 2 sums over spin. For the retarded response, \(\omega\) stands for \(\omega+i0^+\). The excluded target term is \(i=j=t\). The terms \(vv\) and \(cc\) vanish because those levels are full and empty.

The partially screened interaction obeys \(W_r=v+vP_rW_r\), where products imply integration over space, and \(U(\omega)\) is its element between two target densities.

### Which transitions reach the target

Let \(\Phi=W_r\rho_{tt}\) be the potential produced by a unit charge in the target together with the charge it induces. The equation for \(W_r\), applied to \(\rho_{tt}\), gives

\[
\Phi=v\rho_{tt}+vP_r\Phi .
\]

For each pair \(b\) of different levels define \(y_b=\int\rho_b\Phi\,d\mathbf r\), and let \(\chi_b\) be the sum of the two coefficients in \(P_r\) that belong to this pair, \(ij\) and \(ji\). Then \(P_r\Phi=\sum_b\chi_b\rho_by_b\). Multiplying the equation for \(\Phi\) by \(\rho_a\) and integrating gives

\[
y_a=(a|tt)+\sum_b(a|b)\,\chi_b\,y_b .
\]

The densities \(\rho_{tt}\) and \(\rho_{vc}\) are even, whereas \(\rho_{vt}\) and \(\rho_{tc}\) are odd. The Coulomb repulsion is unchanged by the mirror, so its elements between even and odd densities vanish. The two odd amplitudes therefore obey equations without a source term, and their solution is zero. At the isolated frequencies where the odd equations have a free oscillation, \(U\) is defined by continuity.

One equation remains:

\[
y_{vc}=g+K\chi_0\,y_{vc}\quad\Rightarrow\quad y_{vc}=\frac{g}{1-K\chi_0},
\]

with \(\chi_0=\chi_{vc}\). Multiplying the equation for \(\Phi\) by \(\rho_{tt}\) and integrating gives

\[
U=U_b+g\chi_0y_{vc}=U_b+g^2\,\frac{\chi_0}{1-K\chi_0}.
\]

### The closed form

The order \(i=v,j=c\) contributes \(2/(\omega-\Delta)\). The reverse order has \(f_c-f_v=-1\) and contributes \(-2/(\omega+\Delta)\). Together,

\[
\chi_0=2\,\frac{(\omega+\Delta)-(\omega-\Delta)}{\omega^2-\Delta^2}
=\frac{4\Delta}{\omega^2-\Delta^2}.
\]

Multiplying numerator and denominator of \(\chi_0/(1-K\chi_0)\) by \(\omega^2-\Delta^2\) gives

\[
\boxed{\,U(\omega)=U_b+\frac{4\Delta g^2}{\omega^2-\omega_p^2},
\qquad \omega_p^2=\Delta^2+4\Delta K\,}
\]

**Static value.** At \(\omega=0\) the denominator is \(-\Delta(\Delta+4K)\), so

\[
U(0)=U_b-\frac{4g^2}{\Delta+4K}=0.80-\frac{0.1024}{0.82}=0.675 .
\]

This is 18.4 eV, compared with the bare 21.8 eV. Screening removes 0.125 hartree, about 16% of \(U_b\).

**Pole.** For \(g\ne0\), \(U\) has a pole at

\[
\omega_p=\sqrt{0.25+4\times0.50\times0.08}=\sqrt{0.41}=0.640,
\]

or 17.4 eV, and a mirror pole at \(-\omega_p\). Within RPA it lies above the gap because the displaced charge repels itself; the electron–hole attraction, which RPA omits, works the other way (see the last section). At the gap itself \(\chi_0\) diverges, but \(U\) does not:

\[
U(\Delta)=U_b-\frac{4\Delta g^2}{4\Delta K}=U_b-\frac{g^2}{K}=0.80-0.32=0.48 .
\]

**High-frequency limit.** For \(\omega\gg\omega_p\),

\[
U(\omega)=U_b+\frac{4\Delta g^2}{\omega^2}+O(\omega^{-4}),
\]

with \(4\Delta g^2=0.0512\) hartree³. The screening electrons cannot follow a fast change, and the bare value returns from above: \(U=0.814\) at \(\omega=2\) and \(0.8005\) at \(\omega=10\). "Bare" refers to the three-level model. Levels left out of it would add screening of their own.

### Strength of the pole

Partial fractions separate the two poles:

\[
\frac{4\Delta g^2}{\omega^2-\omega_p^2}
=\lambda^2\left[\frac1{\omega-\omega_p}-\frac1{\omega+\omega_p}\right],
\qquad \lambda^2=\frac{2\Delta g^2}{\omega_p}.
\]

The bracket equals \(2\omega_p/(\omega^2-\omega_p^2)\), which confirms the coefficient. This is the interaction carried by one oscillator of frequency \(\omega_p\) coupled to the target charge with strength \(\lambda\). Here \(\lambda^2=0.0256/0.640=0.0400\) hartree², so \(\lambda=0.200\) hartree. Setting \(\omega=0\) gives \(U(0)=U_b-2\lambda^2/\omega_p\): the static reduction and the pole are two aspects of the same oscillator.

### Sign of U

The Coulomb repulsion is a positive form: any charge density has positive energy with itself. The Cauchy–Schwarz inequality then gives \(g^2\le U_bK\), and hence

\[
U(0)\ge U_b-\frac{4U_bK}{\Delta+4K}=\frac{U_b\,\Delta}{\Delta+4K}>0 .
\]

The static interaction remains repulsive. In the example the bound is 0.488, well below the actual value.

At finite frequency the sign can change. Setting \(U=0\) gives

\[
\omega_z^2=\omega_p^2-\frac{4\Delta g^2}{U_b}=0.41-0.064=0.346,\qquad \omega_z=0.588 .
\]

Between \(\omega_z\) and \(\omega_p\) the induced potential is larger than the bare one and opposite to it, so \(U<0\); at \(\omega=0.60\) it is \(-0.224\). Above the pole the induced charge moves in phase with the target charge and adds to the repulsion; at \(\omega=0.70\), \(U=1.44\).

These numbers also show when a constant \(U\) is adequate. The closed form can be written

\[
U(\omega)=U_b-\frac{U_b-U(0)}{1-\omega^2/\omega_p^2},
\]

so \(U(\omega)-U(0)=-[U_b-U(0)]\,\omega^2/(\omega_p^2-\omega^2)\). This is small compared with the static reduction when \(\omega^2\ll\omega_p^2\). If the reduction is itself a small part of \(U_b\), a constant also serves at higher frequencies away from the pole. At \(\omega=0.30\) the interaction has already fallen from 0.675 to 0.640.

## Comparison of the estimate with the solution

The estimate has the right dependence on \(g\), and it puts the pole above the gap. It differs from the solution by the replacement of \(4K\) with \(K\) and by a prefactor 4 in the reduction:

\[
\frac{\text{exact reduction}}{\text{estimate}}=\frac{4(\Delta+K)}{\Delta+4K}
=\frac{4\times0.58}{0.82}=2.8,
\]

\[
\frac{\text{exact }\omega_p}{\text{estimate}}=\sqrt{\frac{\Delta+4K}{\Delta+K}}
=\sqrt{\frac{0.82}{0.58}}=1.19 .
\]

The first ratio lies between 1, for \(K\gg\Delta\), and 4, for \(K\ll\Delta\). The second lies between 1, for \(K\ll\Delta\), and 2, for \(K\gg\Delta\). The estimate is thus safe as an order of magnitude in this model, but too crude for a value of \(U\).

The missing factors can be found by following the mixing amplitude with its factors kept. Let each \(v\) electron occupy \(\phi_v+z\phi_c\), with small \(z=\eta+i\zeta\). To first order its density changes by \(2\eta\rho_{vc}\), because the cross term appears twice. Two electrons give \(4\eta\rho_{vc}\). The Hartree potential of this charge has the element \(4K\eta\) between \(v\) and \(c\), and the extra target charge contributes \(gQ\). The linearized equation of motion is

\[
i\dot z=\Delta z+4K\eta+gQ .
\]

Its real and imaginary parts are

\[
\dot\eta=\Delta\,\zeta,\qquad \dot\zeta=-(\Delta+4K)\,\eta-gQ .
\]

For \(Q=0\), differentiating the first and inserting the second gives \(\ddot\eta=-\Delta(\Delta+4K)\eta\), an oscillation at the frequency \(\omega_p\) found above. At rest, \(\eta=-gQ/(\Delta+4K)\), and the induced charge acts on the target with the potential \(4\eta g=-4g^2Q/(\Delta+4K)\), which is the static reduction. The factor 4 is therefore two electrons times two cross terms.

## Where the result stops holding

### Loss of the mirror symmetry

The single pole rests on the symmetry. Without it, \((tt|vt)\) and \((tt|tc)\) are in general nonzero, and the transitions \(v\to t\) and \(t\to c\) also screen the target. In the static limit each transition has a negative coefficient \(2(f_i-f_j)/(\varepsilon_i-\varepsilon_j)\). Since \(W_r^{-1}=v^{-1}-P_r\), a more negative \(P_r\) makes \(W_r\) smaller, so the one-transition formula can then only overestimate \(U(0)\) or equal it.

A one-dimensional harmonic well of frequency 0.3, with the repulsion \(1/\sqrt{(x-x')^2+1}\), shows this on a real-space grid of 161 points with spacing 0.15 and a three-point kinetic energy. The last digits below belong to this grid, not to the continuous well, and serve only to compare quantities computed on the same grid. Its three lowest levels serve as \(v\), \(t\) and \(c\). In the symmetric well the full Dyson equation and the formula both give \(U(0)=0.49911\), against a bare 0.49919. The screening is very weak here, but the two agree within \(10^{-8}\), far more closely than its size. When \(0.3\tanh x\) is added to the potential, the bare value is 0.51250, the Dyson equation gives 0.51191, and the formula gives 0.51225. The formula then accounts for less than half of the screening.

### The role of the constraint

An isolated target level has no transition within itself at \(\omega\ne0\), since \(f_t-f_t=0\). For this system, constrained and full RPA then coincide. They differ once the target can change its own charge, for example by exchanging electrons with a reservoir.

Let the target polarization be \(P_d\,\rho_{tt}(\mathbf r)\rho_{tt}(\mathbf r')\). The fully screened interaction satisfies \(W^{-1}=v^{-1}-P_r-P_d\rho_{tt}\rho_{tt}=W_r^{-1}-P_d\rho_{tt}\rho_{tt}\). Multiplying by \(W_r\) from the left and by \(W\) from the right gives \(W=W_r+W_r\rho_{tt}P_d\rho_{tt}W\). Its element between target densities, also called \(W\), obeys

\[
W=U+UP_dW\quad\Rightarrow\quad W=\frac{U}{1-P_dU}.
\]

For a reservoir at temperature \(T\) (in energy units) whose chemical potential equals \(\varepsilon_t\), the static \(P_d\) is the change of the target occupation \(2f\) with its level energy:

\[
P_d=2\frac{\partial f}{\partial\varepsilon}=-\frac{2f(1-f)}{T}=-\frac1{2T}.
\]

At \(T=0.010\) this is \(-50\) per hartree. The thermal occupation of \(c\), about \(e^{-25}\), is neglected, as is the equal depletion of \(v\). Then

\[
W(0)=\frac{0.675}{1+50\times0.675}=0.019\ \text{hartree}.
\]

In this mean-field response the target screens its own charge almost completely. A model of the target that starts from \(U\) reproduces this \(W\) when it is solved in the same RPA; a solution beyond RPA treats the target's own response differently. For a single level with repulsion \(U\) at half filling, the empty and doubly occupied states lie \(U/2\) above the singly occupied ones, so the exact static charge response is about \(-e^{-U/2T}/T\), with \(U/2T\approx34\) here. The charge is then frozen and the static interaction stays close to \(U(0)\); the near-complete screening is a property of the mean-field response only. If it started from \(W\), the same screening would be counted twice.

### Limits of the RPA

The solution is exact for the stated RPA equations, not for three interacting levels. The electron and hole in the transition \(v\to c\) interact here only through the Hartree term \(K\). The Fock part of the response, which contains their direct attraction \((vv|cc)\), is left out, and so is correlation. In the example this omission is not small: with \(\cos^2\theta=0.8\), \((vv|cc)=0.16\,(V_{ss}+V_{pp})+0.68\,V_{sp}=0.28\), larger than \(K\). Time-dependent Hartree–Fock on the same fixed levels has the stiffnesses \(\Delta+K-(vv|cc)=0.30\) and \(\Delta+3K-(vv|cc)=0.46\) in place of \(\Delta\) and \(\Delta+4K\), which puts the pole at 0.37, below the gap, and gives \(U(0)=0.80-0.1024/0.46=0.58\). Also left out is the change of the mean-field levels when the target occupation changes. The gap shifts by \((tt|cc)-(tt|vv)=0.52-0.28=0.24\) per target electron, which affects the induced charge only at second order in \(Q\), so \(U(0)\) is the value for a small change of the target charge.

The numerical check tests the closed form against the matrix Dyson equation, and it tests the pole and the static value against separate time-dependent and self-consistent Hartree calculations.

## Calculated quantities

```
Energies in hartree unless another unit is given
basis levels e_t, e_s, e_p: 0.00 0.15 -0.15
s-p hopping: -0.20
V_tt, V_ts, V_tp: 0.80 0.60 0.20
V_ss, V_sp, V_pp: 0.50 0.20 0.40
levels v, t, c: -0.2500 0.0000 0.2500
gap D: 0.5000
sin(2 theta), no unit: 0.8000
bare Ub: 0.8000  = 21.769 eV
coupling |g|: 0.1600
pair repulsion K: 0.0800
static U(0): 0.67512  = 18.371 eV
reduction Ub - U(0): 0.12488
ratio U(0)/Ub, no unit: 0.8439
lower bound on U(0): 0.4878
static U(0) from Hartree response: 0.67512
pole wp: 0.64031  = 17.424 eV
pole from time-dependent Hartree: 0.64031
zero of U, wz: 0.58822
pole strength lambda^2 (hartree^2): 0.03998
coupling lambda: 0.19995
tail coefficient 4 D g^2 (hartree^3): 0.05120
tail coefficient from Dyson at w = 50: 0.05121
U at w = 0.30: 0.64000
U at w = 0.50: 0.48000
U at w = 0.60: -0.22400
U at w = 0.62: -1.20000
U at w = 0.70: 1.44000
U at w = 1.00: 0.88678
U at w = 2.00: 0.81426
U at w = 10.00: 0.80051
reservoir temperature kT: 0.010
target polarization P_d (1/hartree): -50.000
fully screened static W(0): 0.01942
Real-space well, static values:
symmetric: bare 0.49919, Dyson 0.49911, formula 0.49911
asymmetric: bare 0.51250, Dyson 0.51191, formula 0.51225
```
